# The limits q→0 and ω→0 of f_xc do not commute

## Definitions and conventions

The system is a three-dimensional, spin-unpolarized, uniform electron gas at zero temperature. The algebra uses Hartree atomic units, and the numbers are in eV and Å. The density is $n=k_F^3/3\pi^2$, $E_F=k_F^2/2$, and $N_0=k_F/\pi^2$ is the free density of states for both spins. The response $\chi(q,\omega)$ gives $\delta n=\chi V_{\rm ext}$, $\chi_0$ is the response of the free gas at the same $n$, and $v(q)=4\pi/q^2$. The proper response $\tilde\chi$, defined by $1/\tilde\chi=1/\chi+v$, is the response to $V=V_{\rm ext}+v\,\delta n$. The Dyson equation $1/\chi=1/\chi_0-v-f_{xc}$ then reads

$$f_{xc}(q,\omega)=\frac1{\chi_0}-\frac1{\tilde\chi}.$$

The two iterated limits are

$$f_S=\lim_{q\to0}\lim_{\omega\to0}f_{xc},\qquad f_D=\lim_{\omega\to0}\lim_{q\to0}f_{xc}.$$

With $e$ the energy per electron without the Hartree term, the bulk modulus is $K=n^2\,d^2(ne)/dn^2$. The shear modulus $\mu$ is defined on the Fermi sea: every occupied quasiparticle momentum is mapped by $\mathbf p\to M\mathbf p$, $M=e^{-\eta}$, with $\eta$ symmetric and traceless so that $\det M=1$, and $\Delta E/\mathcal V=\mu\,\eta_{ij}\eta_{ij}$ to second order. The choice $M={\rm diag}(e^a,e^a,e^{-2a})$ gives $\Delta E/\mathcal V=6\mu a^2$. This is the stiffness of a quasiparticle distribution that has not relaxed, not the rigidity of a solid. In Hartree–Fock the map is the same as mapping the electron momenta of the determinant. In a correlated gas, mapping the bare electron momenta of the ground state defines a different modulus, which is not the $\mu$ used here. Free-gas values are $K_0,\mu_0$, and $K_{xc}=K-K_0$, $\mu_{xc}=\mu-\mu_0$. For a direction at angle $\theta$ to $\mathbf q$, $c=\cos\theta$ and $\langle h\rangle=\frac12\int_{-1}^1h\,dc$. On the imaginary axis $\omega=iu$ and $\sigma=u/(qk_F)$.

The belief to be examined is $f_S=f_D=K_{xc}/n^2$, the adiabatic LDA kernel. It would hold if $f_{xc}$ were continuous at $q=\omega=0$.

## Counter-example: first-order exchange

To first order in $v$, $\tilde\chi$ contains the exchange self-energy and the exchange vertex, both generated by time-dependent Hartree–Fock. Let $\mathbf k_\pm=\mathbf k\pm\mathbf q/2$, let $\rho_{\mathbf k}$ be the element $\langle\mathbf k_+|\delta\rho|\mathbf k_-\rangle$ for one spin, $\Delta n_{\mathbf k}=n_{\mathbf k_-}-n_{\mathbf k_+}$, and $\sum_{\mathbf k}=\int d^3k/(2\pi)^3$. Linearizing $i\dot\rho=[h,\rho]$ gives

$$(\omega-\varepsilon_{\mathbf k_+}+\varepsilon_{\mathbf k_-})\rho_{\mathbf k}=\Delta n_{\mathbf k}\Big[V-\sum_{\mathbf k'}v(\mathbf k-\mathbf k')\rho_{\mathbf k'}\Big].$$

Here $\varepsilon_{\mathbf k}=k^2/2-\sum_{\mathbf k'}v(\mathbf k-\mathbf k')n_{\mathbf k'}$, so $\varepsilon_{\mathbf k_+}-\varepsilon_{\mathbf k_-}=\mathbf k\cdot\mathbf q+\sum_{\mathbf k'}v\,\Delta n_{\mathbf k'}$. With $D_{\mathbf k}=\omega-\mathbf k\cdot\mathbf q$ and $V=1$, the zeroth order is $\rho^{(0)}=\Delta n/D$ and the first order is $\rho^{(1)}_{\mathbf k}=\sum_{\mathbf k'}v\,\Delta n\,\Delta n'\,[1/D^2-1/(DD')]$. The spin sum gives a factor 2 and symmetrizing in $\mathbf k\leftrightarrow\mathbf k'$ a factor $\frac12$:

$$\chi_1=\sum_{\mathbf k\mathbf k'}v(\mathbf k-\mathbf k')\,\Delta n\,\Delta n'\Big(\frac1D-\frac1{D'}\Big)^2 .$$

Expanding $1/(\chi_0+\chi_1)$ gives $f_x=\chi_1/\chi_0^2$.

For $q\ll k_F$, $\Delta n_{\mathbf k}=qk_Fc\,\delta(k^2/2-E_F)$ and $\sum_{\mathbf k}\delta(\cdot)\to(N_0/2)$ times the angular average. With $s_0=\omega/(qk_F)$, $\chi_0=N_0\ell$ and $\ell=\langle c/(s_0-c)\rangle$. On the Fermi surface $v=2\pi/[k_F^2(1-x)]$, where $x=cc'+\sqrt{(1-c^2)(1-c'^2)}\cos\varphi$. The azimuthal average of $1/(A-B\cos\varphi)$ is $(A^2-B^2)^{-1/2}$, and $(1-cc')^2-(1-c^2)(1-c'^2)=(c-c')^2$, so $\bar v=2\pi/(k_F^2|c-c'|)$. Since $1/D-1/D'=(c-c')/[qk_F(s_0-c)(s_0-c')]$, all powers of $q$ cancel. The prefactor is $(N_0/2)^2(2\pi/k_F^2)\frac14$, and

$$f_x=\frac{\pi}{k_F^2}\frac{I}{8\ell^2},\qquad I=\iint_{-1}^{1}dc\,dc'\,g(c)g(c')|c-c'|,\qquad g=\frac{c}{(s_0-c)^2}.$$

To leading order in $q$ the kernel depends on $q$ and $\omega$ through $s_0$ alone; taking $\omega\to0$ first is $s_0\to0$, and taking $q\to0$ first is $|s_0|\to\infty$. Writing $|c-c'|$ as the length of the interval of $t$ between $c$ and $c'$ gives $I=2\int_{-1}^1G(T-G)\,dt$, with $G(t)=\int_{-1}^tg$ and $T=G(1)$.

Static side. For $s_0=i\sigma$ and $w=\sigma+ic$, $s_0-c=iw$, so $g=-c/w^2=d\Phi/dc$ with $\Phi=\ln w+\sigma/w$. As $\sigma\to0$, $\Phi\to\ln|c|+\frac{i\pi}2{\rm sgn}\,c$; since $|\sigma/w|\le1$ and $\ln^2|c|$ is integrable, the limit may be taken under the integral. Then

$$G(T-G)=\Big(\Phi+\frac{i\pi}2\Big)\Big(\frac{i\pi}2-\Phi\Big)=-\frac{\pi^2}4-\Phi^2=-\ln^2|t|-i\pi\,{\rm sgn}(t)\ln|t|.$$

The last term is odd and $\int_0^1\ln^2t\,dt=2$, so $I=-8$. With $\ell=-1$, $f_S=-\pi/k_F^2$.

Dynamic side. For large $|s_0|$, $g\to c/s_0^2$, $T\to0$ at this order, $G=(t^2-1)/2s_0^2$, and $I=-\frac12s_0^{-4}\int(1-t^2)^2dt=-\frac8{15}s_0^{-4}$. With $\ell=\langle c^2\rangle/s_0^2=1/3s_0^2$, $I/8\ell^2=-\frac35$, so $f_D=-3\pi/5k_F^2$. At this order the $q\to0$ value is the same at every nonzero $\omega$. The limits differ by $f_D-f_S=2\pi/5k_F^2$.

The moduli follow from the energy alone. For the mapped sea, the substitution $\mathbf k-\mathbf k'=M\mathbf p$ has unit Jacobian, two spins cancel the factor $\frac12$, and

$$\frac{E_x}{\mathcal V}=-\int\!\frac{d^3p}{(2\pi)^6}\,v(M\mathbf p)\,O(p),\qquad O=\frac{4\pi k_F^3}3\Big(1-\frac{3p}{4k_F}+\frac{p^3}{16k_F^3}\Big),$$

where $O$ is the overlap volume of two spheres of radius $k_F$ at distance $p<2k_F$. For $M=1$ the radial integral of the bracket is $k_F(2-\frac32+\frac14)$, which gives $ne_x=-(4\pi)^2\pi k_F^4/(2\pi)^6=-k_F^4/4\pi^3$, or $e_x=-3k_F/4\pi$. As $ne_x\propto n^{4/3}$, $K_x=\frac49ne_x$ and $K_x/n^2=-k_F/(3\pi n)=-\pi/k_F^2=f_S$.

For the shear, $|M\hat{\mathbf p}|^2=e^{2a}(1-c^2)+e^{-4a}c^2=1+\epsilon$ with $\epsilon=2a(1-3c^2)+a^2(2+6c^2)$. Then $\langle\epsilon\rangle=4a^2$ and $\langle\epsilon^2\rangle=4a^2(1-2+\frac95)=\frac{16}5a^2$. The kinetic energy $\frac35nE_F$ is multiplied by $\langle1+\epsilon\rangle$, so $6\mu_0=\frac{12}5nE_F$ and $\mu_0=\frac25nE_F$. The exchange energy is multiplied by $\langle1-\epsilon+\epsilon^2\rangle=1-\frac45a^2$, so

$$\mu_x=-\frac2{15}ne_x=\frac{nk_F}{10\pi},\qquad \frac{4\mu_x}{3n^2}=\frac{2k_F}{15\pi n}=\frac{2\pi}{5k_F^2}.$$

This is the difference of the two limits.

Take the round value $r_s=2$ Å, for which $n=0.02984$ Å$^{-3}$, $k_F=0.9596$ Å$^{-1}$, $E_F=3.508$ eV and $e_x=-3.299$ eV. Then $K_x=\frac49(0.02984)(-3.299)=-0.04375$ eV/Å$^3$ and $\mu_x=\frac2{15}(0.02984)(3.299)=0.01313$ eV/Å$^3$, which is 2.10 GPa. Dividing by $n^2$, $f_S=-49.13$ eV Å$^3$, the gap is $19.65$ eV Å$^3$, and $f_D=-49.13+19.65=-29.48$ eV Å$^3$. The expression for $\chi_1$ was also integrated at finite $q$, without the small-$q$ reduction:

| $q$ (Å$^{-1}$) | $u$ (eV) | $\sigma$ | $f_xk_F^2/\pi$ |
|---|---|---|---|
| 0.19192 | 0 | 0 | −1.00559 |
| 0.01919 | 0 | 0 | −1.00006 |
| 0.00192 | 0.00070 | 0.05 | −0.99885 |
| 0.00240 | 0.01754 | 1 | −0.79265 |
| 0.00960 | 0.07016 | 1 | −0.79268 |
| 0.00192 | 0.70164 | 50 | −0.60015 |
| 0.00192 | 7.01640 | 500 | −0.60000 |

In units of $\pi/k_F^2$, the second row was tested against the LDA exchange kernel to $3\times10^{-4}$, the last two against $(K_x+\frac43\mu_x)/n^2$ from finite differences of the energy to $10^{-3}$, and the two $\sigma=1$ rows, a factor 4 apart in $q$, against each other to $10^{-3}$. Along $\sigma=1$ the origin is approached with a third value, near $-0.793$, so $f_x$ has no limit there. The gap is 36% of the magnitude of the full adiabatic LDA kernel with PW92 correlation, $-54.87$ eV Å$^3$. That ratio is a scale and not a prediction for the real gas: first order in $v$ is a high-density approximation, and the correlation part of $\mu_{xc}$ is not computed here.

## The general statement

Let the gas be a Galilean-invariant normal Fermi liquid at $T=0$ with effective mass $m^*$, $v^*=k_F/m^*$, $N^*=m^*N_0$, finite spin-symmetric Landau parameters $F_l$ and $b_l=1+F_l/(2l+1)>0$. Two properties of Landau theory are assumed and not proved: the quasiparticle collision rate vanishes faster than $\omega$, and corrections to the kinetic equation, multipair excitations included, change $f_{xc}$ by amounts that vanish as $q,\omega\to0$ for any ratio $\omega/q$. The second lets $|s|\to\infty$, $s=\omega/qv^*$, stand for taking $q\to0$ first. Then

$$f_S=\frac{K_{xc}}{n^2},\qquad f_D=\frac{K_{xc}+\frac43\mu_{xc}}{n^2},\qquad\mu_{xc}=\frac25nE_F\,\frac{F_2/5-F_1/3}{1+F_1/3},$$

and the two limits agree if and only if $F_2/5=F_1/3$.

## Proof

Write $\delta n_{\mathbf p}=\nu(c)\,\delta(\varepsilon_p-\varepsilon_F)$, so that $\nu=\sum_l\nu_lP_l(c)$ is the outward displacement of the Fermi surface in energy units and $\delta n=N^*\nu_0$. With $F(x)=\sum_lF_lP_l(x)$ the addition theorem gives the quasiparticle energy shift $\delta\varepsilon=\sum_lF_l\nu_lP_l/(2l+1)$. Filling states up to $\nu$ costs $\nu^2/2$ per unit density of states above the chemical potential $\mu_c$, the interaction adds $\frac12\nu\,\delta\varepsilon$, and $\langle P_l^2\rangle=1/(2l+1)$:

$$\frac{\Delta(E-\mu_cN)}{\mathcal V}=\frac{N^*}2\sum_l\frac{b_l\,\nu_l^2}{2l+1}.$$

Two identities are used below: $N^*v^*k_F=k_F^3/\pi^2=3n$ and $N^*v^{*2}=3n/m^*$.

Three deformations fix the meaning of $b_0,b_1,b_2$. A uniform shift $\nu_0$ changes $\mu_c$ by $\nu_0+F_0\nu_0$ and $n$ by $N^*\nu_0$, so $K=n^2b_0/N^*=nk_Fv^*b_0/3$. A boost of all momenta by $\delta p$ has $\nu_1=v^*\delta p$ and costs $\frac12N^*v^{*2}\delta p^2b_1/3=\frac12n\,\delta p^2b_1/m^*$; Galilean invariance requires $\frac12n\,\delta p^2$, so $m^*=b_1$. The shear moves the surface by $k_Fa(1-3c^2)=-2ak_FP_2$, so $\nu_2=-2av^*k_F$ and the cost is $\frac25N^*v^{*2}k_F^2b_2a^2=6\mu a^2$, or $\mu=nk_Fv^*b_2/5$. Boost and shear conserve $N$, so first-order $\nu$ suffices for the second-order energy. With $m^*=b_1$, $\mu=\mu_0b_2/b_1$ and $\mu_{xc}=\mu_0(b_2-b_1)/b_1$, which is the stated form.

The collisionless equation $\partial_t\delta n_{\mathbf p}+\mathbf v\cdot\nabla[\delta n_{\mathbf p}+\delta(\varepsilon_p-\varepsilon_F)(V+\delta\varepsilon)]=0$, for a wave $e^{i(\mathbf q\cdot\mathbf r-\omega t)}$ and after division by $qv^*$, is

$$(s-c)\,\nu=c\,(V+\delta\varepsilon).$$

The Hartree field is inside $V$, so $\tilde\chi=N^*\nu_0/V$.

The limit $s\to0$. Set $V=1$, $\phi=1+\mathcal K\nu$ with $\mathcal K$ of eigenvalues $b_l-1$, and $S=s/(s-c)$. Since $c/(s-c)=S-1$, $\nu=-\phi+S\phi$. Inserting this in $\phi$ gives $\phi=1/b_0+\mathcal AS\phi$, where $\mathcal A$ has eigenvalues $a_l=1-1/b_l$. Hence $\nu_0=-1/b_0+(1-a_0)\langle S\phi\rangle$, and one iteration gives $\langle S\phi\rangle=X/b_0$ with $X=S_0+\sum_l(2l+1)a_lS_l^2+O(\sigma^3)$, $S_l=\langle SP_l\rangle$. For $s=i\sigma^*$, $\sigma^*=m^*\sigma$, $S=(\sigma^{*2}-i\sigma^*c)/(c^2+\sigma^{*2})$. Its even part gives $S_0=\sigma^*\arctan(1/\sigma^*)=\pi\sigma^*/2-\sigma^{*2}+\dots$ and $S_l\simeq\pi\sigma^*P_l(0)/2$ for even $l$; its odd part gives $S_l\simeq-i\sigma^*\langle P_l/c\rangle$ for odd $l$. Each further iteration adds an average of $S$, of order $\sigma$. Inverting $\nu_0=-(1-X/b_0)/b_0$ gives $N^*/\tilde\chi=-b_0-X-X^2/b_0$, in which the $S_0^2$ terms combine through $a_0+1/b_0=1$. Dividing by $m^*$,

$$\frac{N_0}{\tilde\chi}=-\frac{b_0}{m^*}-\frac{\pi\sigma}2-m^*\sigma^2\Big[\frac{\pi^2}4-1+\sum_{l\ge1}\frac{F_l}{b_l}t_l\Big],$$

with $t_l=(\pi P_l(0)/2)^2$ for even $l$ and $-\langle P_l/c\rangle^2$ for odd $l$. The free gas is the case $F_l=0$, $m^*=1$. Subtraction cancels the Landau-damping term $\pi\sigma/2$ and leaves

$$f_S=\frac{b_0}{N^*}-\frac1{N_0}=\frac{K-K_0}{n^2},\qquad N_0(f_{xc}-f_S)=C_2\sigma^2+O(\sigma^3),$$

$$C_2=(m^*-1)\Big(\frac{\pi^2}4-1\Big)+m^*\sum_{l\ge1}\frac{F_l}{b_l}t_l.$$

At $s=0$ the solution $\nu=-V/b_0$ is isotropic: the Fermi surface stays spherical and $b_2$ does not enter.

The limit $|s|\to\infty$. Moving $c\nu$ to the right gives $s\nu=c\,[V+\sum_lb_l\nu_lP_l]$. With $cP_l=[(l+1)P_{l+1}+lP_{l-1}]/(2l+1)$ the coefficients of $P_0,P_1,P_2$ are

$$s\nu_0=\tfrac13b_1\nu_1,\qquad s\nu_1=V+b_0\nu_0+\tfrac25b_2\nu_2,\qquad s\nu_2=\tfrac23b_1\nu_1+\tfrac37b_3\nu_3.$$

The first is the continuity equation and the second the momentum balance. At leading order $\nu_1=V/s$, $\nu_0=b_1V/3s^2$ and $\nu_2=2b_1V/3s^2$; $\nu_3$ is of order $s^{-3}$ and changes $\nu_2$ at order $s^{-4}$. Inserting $\nu_0,\nu_2$ in the second equation and the result in the first,

$$\tilde\chi=\frac{N^*b_1}{3s^2}\Big[1+\frac{b_1}{s^2}\Big(\frac{b_0}3+\frac{4b_2}{15}\Big)+O(s^{-4})\Big].$$

Inverting, with $3s^2/N^*=m^*\omega^2/nq^2$ and $3/N^*=k_Fv^*/n$,

$$\frac1{\tilde\chi}=\frac{m^*}{b_1}\frac{\omega^2}{nq^2}-\frac{k_Fv^*}n\Big(\frac{b_0}3+\frac{4b_2}{15}\Big)=\frac{m^*}{b_1}\frac{\omega^2}{nq^2}-\frac{K+\frac43\mu}{n^2},$$

up to $O(s^{-2})$. The same formula for the free gas has first term $\omega^2/nq^2$. For $m^*=b_1$ these terms cancel in $1/\chi_0-1/\tilde\chi$, leaving $f_D=(K_{xc}+\frac43\mu_{xc})/n^2$. This completes the proof.

The factor $\frac43$ is that of a uniaxial strain. A longitudinal wave has $\eta_{zz}=\eta$, with trace $\eta$ and traceless part $\eta\,{\rm diag}(-\frac13,-\frac13,\frac23)$, whose squares sum to $\frac23\eta^2$. The energy is $\frac12K\eta^2+\frac23\mu\eta^2=\frac12(K+\frac43\mu)\eta^2$. For $\omega\gg qv^*$ a quasiparticle crosses a small part of a wavelength in one period, so each volume element keeps its own squeezed sea.

The counter-example fits the formula. The exchange term of the Hartree–Fock equation gives $F(x)=-(N_0/2)\,2\pi/[k_F^2(1-x)]=-1/[\pi k_F(1-x)]$. Each $F_l/(2l+1)=\langle FP_l\rangle$ diverges logarithmically at $x=1$, so the bare first-order case lies outside the assumption of finite $F_l$. The combination that enters is finite: $P_2-P_1=\frac12(3x+1)(x-1)$ cancels the pole and $F_2/5-F_1/3=\langle3x+1\rangle/(2\pi k_F)=1/(2\pi k_F)$. At $r_s=2$ Å this is 0.3134, and $\mu_0=0.04188$ eV/Å$^3$ gives $0.04188\times0.3134=0.01313$ eV/Å$^3$, equal to $\mu_x$ from the energy.

## Cases with finite Landau parameters

The kinetic equation was solved on an angular grid and compared with these formulas; all values are in the numerical output below. Since $N_0\mu_0/n^2=\frac35$, the gap is $N_0(f_D-f_S)=\frac45(b_2/b_1-1)$. For $F_0,F_1,F_2=-0.4,\,0.3,\,-0.6$ this is $0.8\,(0.88/1.1-1)=-0.16$, and the grid solution gives $-0.16000$ for $(F_3,F_4)=(0.5,-0.3)$ and for $(-0.8,0.9)$. The gap can thus be negative in the Landau model. With $F_2=0.5$, so that $F_2/5=F_1/3$, it vanishes to the tolerance $10^{-5}$. The extrapolated $C_2$ values $-0.9624$, $0.1378$, $-0.1914$ match the formula values $-0.9625$, $0.1380$, $-0.1914$. In the second set $f_{xc}$ first rises above $f_S$ although $f_D$ lies below it, so the crossover need not be monotonic. In the third set the iterated limits agree but $C_2\ne0$: the kernel still depends on the direction of approach and is discontinuous at the origin.

A microscopic case is a gas with the Yukawa interaction $4\pi/(p^2+\kappa^2)$ in Hartree–Fock, with $r_s=2$ Å and the round value $\kappa=1.5$ Å$^{-1}$ held fixed under compression. It is a model without correlation, not the Coulomb gas. It has $F_0,F_1,F_2=-0.28989,-0.13839,-0.04395$, and $m^*=0.95387$ both from the slope of the self-energy and from $1+F_1/3$. The formulas give $f_S=(0.71011/0.95387-1)\times78.374=-20.03$ eV Å$^3$, with $1/N_0=78.374$ eV Å$^3$, and $\mu_{xc}=0.04188\,(-0.00879+0.04613)/0.95387=0.001639$ eV/Å$^3$, which is 0.263 GPa. Finite differences of the energy integral under compression and shear give $K_{xc}/n^2=-20.03$ and $4\mu_{xc}/3n^2=2.45$ eV Å$^3$; the kinetic equation with $F_l$ up to $l=12$ gives $f_D=-17.57$ eV Å$^3$. Both limits were tested against the energy route to $10^{-5}/N_0$.

## Where the statement fails

Without Galilean invariance nothing forces $m^*=b_1$. When the two differ, the term $(1-m^*/b_1)\,\omega^2/nq^2$ survives, so $f_{xc}$ measured against the same free $\chi_0$ diverges as $q\to0$ at fixed nonzero $\omega$. With $m^*$ set 5% above $b_1$, doubling $\sigma$ from 100 to 200 multiplies $f_{xc}$ by 4.001.

Collisions change $f_D$. In a relaxation model the harmonics $l\ge2$ decay at a rate $\gamma$, while $l=0,1$ are protected by number and momentum conservation. For $l\ge2$, $\partial_t\to\partial_t+\gamma$ replaces $\omega$ by $\omega+i\gamma$, so $\nu_2$, and with it the $b_2$ term, is multiplied by $\omega/(\omega+i\gamma)=u/(u+\gamma)$. The Kohn–Sham gas has no collisions and keeps $\mu_0$:

$$f_{xc}(q\to0,iu)=\frac1{n^2}\Big[K_{xc}+\frac43\Big(\frac{\mu\,u}{u+\gamma}-\mu_0\Big)\Big].$$

For $u\gg\gamma$ this is the $T=0$ result. At a temperature where $\gamma$ stays finite as $u\to0$, the added term becomes $-4\mu_0/3n^2$; this model has no energy mode and neglects thermal corrections to $K$. For the Yukawa gas $4\mu_0/3n^2=62.70$ eV Å$^3$, and $\gamma=u$ gives $-20.03+\frac12(62.70+2.45)-62.70=-50.15$ eV Å$^3$, the grid value. At $\gamma/u=1000$ grid and formula give $-82.66$ eV Å$^3$, close to the end point $-20.03-62.70$. At $\omega=0$ the isotropic solution is untouched by $\gamma$, so $f_S$ is unchanged, and in this model the two limits differ by $-4\mu_0/3n^2$ whatever the values of $F_1$ and $F_2$.

## Numbers as computed

```
Landau model sets, gap = N0*(f_qfirst - f_static), dimensionless
 F=[-0.4, 0.3, -0.6, 0.5, -0.3]: gap -0.16000, formula -0.16000
   N0(f-f_static) at sig=.01,.02,.04: -9.307e-05 -3.602e-04 -1.350e-03
   C2 extrapolated -0.9624, formula -0.9625
 F=[-0.4, 0.3, -0.6, -0.8, 0.9]: gap -0.16000, formula -0.16000
   N0(f-f_static) at sig=.01,.02,.04: 1.087e-05 3.255e-05 5.211e-05
   C2 extrapolated 0.1378, formula 0.1380
 F=[-0.4, 0.3, 0.5, 0.5, -0.3]: gap -0.00000, formula 0.00000
   N0(f-f_static) at sig=.01,.02,.04: -1.800e-05 -6.766e-05 -2.390e-04
   C2 extrapolated -0.1914, formula -0.1914
 m* 5% off 1+F1/3: f(sig=200)/f(sig=100) = 4.0013
rs = 2.0 A, n = 0.02984 A^-3, kF = 0.95958 A^-1
EF = 3.5082 eV, 1/N0 = 78.374 eV A^3, mu0 = 0.04188 eV/A^3
Coulomb gas, first-order exchange
 e_x = -3.2987 eV, F2/5-F1/3 = 0.31343
 K_x = -0.04375 eV/A^3
 mu_x = 0.013125 eV/A^3 = 2.1029 GPa
 K_x/n^2 = -49.129 eV A^3, gap 4mu_x/(3n^2) = 19.652 eV A^3
 sum = -29.478 eV A^3, ratio to static = 0.60000
 ALDA kernel (PW92) = -54.867 eV A^3, gap/|ALDA| = 0.3582
 diagrams: q (A^-1), u (eV), u/(q kF), f kF^2/pi, f (eV A^3)
  0.19192 0.00000    0.00 -1.00559 -49.404
  0.09596 0.00000    0.00 -1.00139 -49.198
  0.01919 0.00000    0.00 -1.00006 -49.132
  0.00192 0.00070    0.05 -0.99885 -49.073
  0.00192 0.00140    0.10 -0.99547 -48.907
  0.00240 0.01754    1.00 -0.79265 -38.942
  0.00960 0.07016    1.00 -0.79268 -38.944
  0.00960 0.21049    3.00 -0.63783 -31.336
  0.09596 7.01640   10.00 -0.60035 -29.495
  0.00192 7.01640  500.00 -0.60000 -29.477
  0.00192 2.10492  150.00 -0.60001 -29.478
  0.00192 0.70164   50.00 -0.60015 -29.485
Yukawa gas, Hartree-Fock, kappa = 1.5 A^-1
 F0..F3 = -0.28989 -0.13839 -0.04395 -0.01255
 m* from dSigma/dk = 0.953870, 1+F1/3 = 0.953870
 from energy: K_xc = -0.017836 eV/A^3
 from energy: mu_xc = 0.001639 eV/A^3 = 0.2626 GPa
 K/n^2 = -20.0284, 4mu/(3n^2) = 2.4544 eV A^3
 kinetic eq.: static -20.0284, q first -17.5739 eV A^3
 gamma/u = 1: q first -50.1507, formula -50.1507 eV A^3
 gamma/u = 1000: q first -82.6626, formula -82.6624 eV A^3
 -4mu0/(3n^2) = -62.6992 eV A^3
```
